# Stark phase on an idle spin: response to drive and spacing

Two spins in a Si/SiGe dot array share a microwave drive. A square π pulse, resonant with the target spin, has Rabi frequency $W$ = 2 MHz and length $t=1/(2W)$ = 250 ns. The idle neighbour's Larmor frequency minus the drive frequency is $D$ = 80 MHz. Its drive strength is $rW$, initially with $r=1$. We use ordinary frequencies and treat the spins as uncoupled, coherent two-level systems in the rotating-wave approximation.

## Question

Predict the sign and size of the neighbour's extra phase after each separate change, keeping the target's rotation at π.

1. The spacing is doubled.
2. The drive amplitude is halved.
3. The neighbour lies equally far below the target in frequency.
4. The drive amplitude is halved at the neighbour alone.
5. The spacing rises to 82 MHz. What happens to the flip probability?

## Phase and flip probability

In the frame rotating with the drive, the neighbour has

$$H=\frac h2\,(D\sigma_z+rW\sigma_x),$$

where $\sigma_z=+1$ labels the upper Zeeman state ↑. With $G=\sqrt{D^2+r^2W^2}$ and $\theta=\pi Gt$, the propagator is

$$U=\cos\theta-i\sin\theta\,\frac{D\sigma_z+rW\sigma_x}{G}.$$

Its off-diagonal element gives the flip probability

$$P=\frac{r^2W^2}{G^2}\sin^2\theta\le\frac{r^2W^2}{D^2}.\tag{1}$$

Define the extra phase $\varphi$ by $U_{\uparrow\uparrow}=\sqrt{1-P}\,e^{-i(2\pi Dt+\varphi)/2}$, so that positive $\varphi$ means running ahead of free precession. With $s=\operatorname{sign}D$ and $q=(G-|D|)/(G+|D|)$,

$$U_{\uparrow\uparrow}=e^{-is\theta}\,\frac{1+qe^{2is\theta}}{1+q},$$

and therefore

$$\varphi=2\pi s\,(G-|D|)\,t-2s\arctan\frac{q\sin2\theta}{1+q\cos2\theta}.\tag{2}$$

For $W,\,rW\ll|D|$, the AC Stark shift $s(G-|D|)$ becomes $r^2W^2/(2D)$. The arctangent is of second order, since $q\approx r^2W^2/(4D^2)$. To first order,

$$\varphi\approx2\pi t\,\frac{r^2W^2}{2D}=\frac{\pi r^2W}{2D}.\tag{3}$$

The phase is thus first order in $W/D$, while the bound on $P$ is second order.

## Prediction by reasoning

The drive widens the rotating-frame splitting, so the neighbour initially gains phase, about 2.25°.

1. **The phase halves.** The shift halves and the duration stays fixed.
2. **The phase halves.** The shift falls to a quarter but acts twice as long.
3. **The phase changes sign.** Widening the splitting at negative $D$ lowers the precession frequency by the same amount.
4. **The phase falls to a quarter.** The shift is quadratic in $r$, and the target still sets the duration.
5. **The phase falls by 2.4%, but $P$ jumps.** Since $\theta\approx\pi|D|/(2W)$, moving $D/W$ from the even value 40 to the odd value 41 takes $\sin^2\theta$ from near zero to near one.

## Check by calculation

| Case | $\varphi$ from (3), degrees | $\varphi$ from (2), degrees | $P$ from (1) |
|---|---|---|---|
| Initial | 2.2500 | 2.2489 | 2.41 × 10⁻⁷ |
| 1 | 1.1250 | 1.1249 | 1.51 × 10⁻⁸ |
| 2 | 1.1250 | 1.1249 | 1.51 × 10⁻⁸ |
| 3 | -2.2500 | -2.2489 | 2.41 × 10⁻⁷ |
| 4 | 0.5625 | 0.5624 | 3.76 × 10⁻⁹ |
| 5 | 2.1951 | 2.1954 | 5.94 × 10⁻⁴ |

The two phase columns differ by at most 0.047%. Change 5 multiplies the flip probability by 2500.

Choosing an even $D/W$ therefore suppresses flips but leaves the Stark phase. Advancing the neighbour's reference frame by $\varphi$ after the pulse removes that phase from the diagonal elements of the propagator.